# Pole orders of MP2 second derivatives near Hartree–Fock instabilities: test program

```python
# Pole order of MP2 derivatives near an RHF instability (two-electron lattice models, eV).
# lam = lowest eigenvalue of the real singlet RHF matrix A+B; x = symmetry-breaking site
# energy shift; t hopping; U on-site, V intersite repulsion; W = V-U; E2 = MP2 correction.
# Claims: symmetric branch d2E_HF/dx2 ~ 1/lam, d2E2/dx2 ~ 4M/lam^2 (4th: lam^-4, lam^-5);
# broken branch -8M/lam^2; fold dE2/dx ~ 1/lam, d2E2/dx2 ~ 1/lam^3; at x = 0 no pole along t,
# nor along the spin-free x at a triplet instability; none in the exact energy. Lagrangian L = E2 + z.G, G = dE_HF/dangle.
# Definition side: reconverged RHF + Rayleigh-Schroedinger theory in the full two-electron
# space + finite differences. Formula side: closed forms and the z-vector Lagrangian.
import mpmath as mp
from scipy import constants as sc
mp.mp.dps = 70
f = mp.mpf
H = f(10)**-20
r2 = mp.sqrt(2)

def gam(n, U, V):
    return mp.matrix([[U if p == q else V for q in range(n)] for p in range(n)])
def h2(t, x):
    return mp.matrix([[x, -t], [-t, -x]])
def h3(t, x, e):
    return mp.matrix([[x, -t, 0], [-t, e, -t], [0, -t, -x]])
def fock(h, g, c):
    n = len(c); F = h.copy()
    for p in range(n):
        F[p, p] += 2*sum(g[p, q]*c[q]**2 for q in range(n))
        for q in range(n):
            F[p, q] -= g[p, q]*c[p]*c[q]
    return F
def scf(h, g, c0):
    n = len(c0); c = c0/mp.norm(c0); mu = (c.T*fock(h, g, c)*c)[0]
    for it in range(60):
        J = mp.zeros(n+1); r = mp.zeros(n+1, 1); Fc = fock(h, g, c)*c
        for p in range(n):
            r[p] = Fc[p]-mu*c[p]
            for q in range(n):
                J[p, q] = h[p, q]+2*g[p, q]*c[p]*c[q]
            J[p, p] += sum(g[p, q]*c[q]**2 for q in range(n))-mu
            J[p, n] = -c[p]; J[n, p] = c[p]
        r[n] = ((c.T*c)[0]-1)/2
        d = mp.lu_solve(J, -r)
        for p in range(n):
            c[p] += d[p]
        mu += d[n]
        if mp.norm(d) < f(10)**-58:
            return c
    raise RuntimeError("SCF not converged")
def pair(A):
    n = A.rows; M = mp.zeros(n*n)
    for p in range(n):
        for q in range(n):
            for r in range(n):
                M[p*n+q, r*n+q] += A[p, r]
                M[p*n+q, p*n+r] += A[q, r]
    return M
def full_h(h, g):
    n = h.rows; M = pair(h)
    for p in range(n):
        for q in range(n):
            M[p*n+q, p*n+q] += g[p, q]
    return M
def energies(h, g, c0):
    c = scf(h, g, c0); n = len(c); F = fock(h, g, c); eps = (c.T*F*c)[0]
    phi = mp.matrix([c[p]*c[q] for p in range(n) for q in range(n)])
    Hm = full_h(h, g); ehf = (phi.T*Hm*phi)[0]; v = Hm*phi-ehf*phi
    M = pair(F)-2*eps*mp.eye(n*n)+phi*phi.T
    return mp.matrix([ehf, -(v.T*mp.lu_solve(M, v))[0]])
def eri(g, a, b, c, d):
    n = g.rows
    return sum(g[p, q]*a[p]*b[p]*c[q]*d[q] for p in range(n) for q in range(n))
def soft(h, g, c0, triplet=False):
    c = scf(h, g, c0); E, Q = mp.eigsy(fock(h, g, c))
    o = sorted(range(len(c)), key=lambda k: E[k])
    assert abs(abs((Q[:, o[0]].T*c)[0])-1) < 1e-40
    m = len(c)-1; A = mp.zeros(m)
    for i in range(m):
        for j in range(m):
            a, b = Q[:, o[i+1]], Q[:, o[j+1]]
            A[i, j] = (-1 if triplet else 3)*eri(g, a, c, b, c)-eri(g, a, b, c, c)
        A[i, i] += E[o[i+1]]-E[o[0]]
    if m == 1:
        return A[0, 0]
    ev = mp.eigsy(A, eigvals_only=True)
    return min(ev[k] for k in range(m))
d1 = lambda F, x: (F(x+H)-F(x-H))/(2*H)
d2 = lambda F, x: (F(x+H)-2*F(x)+F(x-H))/H**2
def d4(F):
    s = f(10)**-12
    return (F(2*s)-4*F(s)+6*F(0)-4*F(-s)+F(-2*s))/s**4
rel = lambda a, b: abs(a-b)/abs(b)
slope = lambda k1, k2, l1, l2: -mp.log(abs(k1/k2))/mp.log(abs(l1/l2))
def out(label, v, unit=""):
    print(label, "=", mp.nstr(v, 6), unit)

# ---------- dimer closed forms ----------
orb = lambda th: mp.matrix([mp.cos(th/2)+mp.sin(th/2), mp.cos(th/2)-mp.sin(th/2)])/r2
def E2c(th, x, t, U, V):
    W, s, c = V-U, mp.sin(th), mp.cos(th)
    return -W**2*c**4/(8*(2*t*c-2*x*s+V+W*s**2))
def Gc(th, x, t, U, V):
    return 2*t*mp.sin(th)+2*x*mp.cos(th)-(V-U)*mp.sin(th)*mp.cos(th)
def lagr(th, x, t, U, V, extra=0):
    G = lambda a, y: Gc(a, y, t, U, V)
    E = lambda a, y: E2c(a, y, t, U, V)+extra*G(a, y)*mp.exp(a+y)
    lam = d1(lambda a: G(a, x), th); b = d1(lambda y: G(th, y), x)
    z = -d1(lambda a: E(a, x), th)/lam; tp = -b/lam
    L = lambda a, y: E(a, y)+z*G(a, y)
    return lam, z, d1(lambda y: L(th, y), x), -b*b/lam, d2(lambda s: L(th+tp*s, x+s), 0)
def Mcurv(t, U, V):
    W, D = V-U, 2*t+V
    return W**2/(4*D)*(2+(W-t)/D)
k2sym = lambda t, U, V: 4*Mcurv(t, U, V)/(2*t-V+U)**2+(V-U)**2/((2*t+V)**2*(2*t-V+U))
def dimer(t, x, th, U, V):
    g = gam(2, U, V); F = lambda y: energies(h2(t, y), g, orb(th))
    return soft(h2(t, x), g, orb(th)), d1(F, x), d2(F, x)
def kexact(t, U, V):
    def low(y):
        ev = mp.eigsy(full_h(h2(t, y), gam(2, U, V)), eigvals_only=True)
        return min(ev[k] for k in range(4))
    R = mp.sqrt((V-U)**2/4+4*t*t); k = -4*(1+(V-U)/(2*R))/(U-(U+V)/2+R)
    assert rel(d2(low, 0), k) < 1e-15
    return k

U, V = f(2), f(4); W = V-U; tc = W/2; Mc = Mcurv(tc, U, V); g2 = gam(2, U, V)
print("dimer: U = 2 eV, V = 4 eV, W = 2 eV, t_c = 1 eV")
out("M at t_c", Mc, "eV")
print("branch t[eV] lam[eV] | d2E/dx2 [1/eV]: HF, E2, MP2 total, exact")
for ts, br in [("1.5", 0), ("1.2", 0), ("1.05", 0), ("1.01", 0), ("0.99", 0),
               ("0.95", 0), ("0.99", 1), ("0.95", 1)]:
    t = f(ts); th = mp.acos(2*t/W) if br else f(0)
    lam, gr, k = dimer(t, f(0), th, U, V); lf, z, gf, khf, k2 = lagr(th, f(0), t, U, V)
    assert rel(lam, lf) < 1e-20 and rel(k[0], khf) < 1e-15 and rel(k[1], k2) < 1e-15
    assert abs(gr[1]-gf) < 1e-20
    assert abs(energies(h2(t, 0), g2, orb(th))[1]-E2c(th, 0, t, U, V)) < 1e-40
    if br:
        assert rel(lam, W-4*t*t/W) < 1e-30 and abs(z) > 1e-3
        alt = lagr(th, f(0), t, U, V, extra=f("0.3"))   # other off-shell extension
        assert rel(alt[4], k[1]) < 1e-15 and abs(alt[1]-z) > 0.1
    else:
        assert rel(lam, 2*t-W) < 1e-30 and abs(z) < 1e-30
        assert rel(k[0], -4/lam) < 1e-15 and rel(k[1], k2sym(t, U, V)) < 1e-15
    print("brk" if br else "sym", ts, mp.nstr(lam, 5), "|",
          *[mp.nstr(v, 6) for v in (k[0], k[1], k[0]+k[1], kexact(t, U, V))])
out("exact d2E/dx2 at t_c", kexact(tc, U, V), "1/eV")

t = f("1.05"); lam, gr, k = dimer(t, f(0), f(0), U, V)
out("t=1.05: gap Delta0", 2*t+V, "eV"); out("t=1.05: M", Mcurv(t, U, V), "eV")
out("t=1.05: double-pole term", 4*Mcurv(t, U, V)/lam**2, "1/eV")
out("t=1.05: single-pole term", W**2/((2*t+V)**2*lam), "1/eV")
gq, k0, mass = 1, 50, 10
print("mode: g = 1 eV/A, k0 = 50 eV/A^2, mass = 10 u, t = 1.05 eV")
for nm, kk in (("HF", k[0]), ("MP2", k[0]+k[1]), ("exact", kexact(t, U, V))):
    kt = k0+gq**2*kk
    w = mp.sqrt(kt*sc.e/sc.angstrom**2/(mass*sc.atomic_mass))/(2*sc.pi*sc.c*100)
    print(nm, "k =", mp.nstr(kt, 5), "eV/A^2, wavenumber =", mp.nstr(w, 5), "cm^-1")

da, db = f(10)**-5, f(10)**-6
for nm, sg, br, res in (("sym above", 1, 0, 4), ("sym below", -1, 0, 4), ("broken", -1, 1, -8)):
    P = [dimer(tc+sg*d, f(0), mp.acos(2*(tc+sg*d)/W) if br else f(0), U, V) for d in (da, db)]
    sh = slope(P[0][2][0], P[1][2][0], P[0][0], P[1][0])
    s2 = slope(P[0][2][1], P[1][2][1], P[0][0], P[1][0])
    rs = P[1][0]**2*P[1][2][1]
    assert abs(sh-1) < 1e-3 and abs(s2-2) < 1e-3 and rel(rs, res*Mc) < 1e-4
    print(nm, ": order HF", mp.nstr(sh, 5), ", E2", mp.nstr(s2, 5),
          ", lam^2 k2 =", mp.nstr(rs, 6), "eV")

# fourth derivatives and cusp (q = t_c, b = 2)
t = tc+f(10)**-4/2; lam = soft(h2(t, 0), g2, orb(0))
q4 = d4(lambda y: energies(h2(t, y), g2, orb(0)))
assert rel(q4[0]*lam**4, 6*tc*16) < 5e-3 and rel(q4[1]*lam**5, -24*Mc*tc*16) < 5e-3
out("lam=1e-4: lam^4 d4E_HF", q4[0]*lam**4, "eV")
out("lam=1e-4: lam^5 d4E2", q4[1]*lam**5, "eV^2")
x = f(10)**-9; th = -mp.cbrt(2*x/tc); e = energies(h2(tc, x), g2, orb(th))
dh, de = e[0]-(-2*tc+(U+V)/2), e[1]+W**2/(8*(2*tc+V))
assert rel(dh, 0.75*2*x*th) < 1e-4 and rel(de, Mc*th**2/2) < 1e-4
out("t_c: dE_HF/x^(4/3)", dh/x**(f(4)/3), "eV^(-1/3)")
out("t_c: dE2/x^(2/3)", de/x**(f(2)/3), "eV^(1/3)")

# totally symmetric coordinate t
t = tc-db; th = mp.acos(2*t/W)
Fs = lambda y: energies(h2(y, 0), g2, orb(0))[1]
Fb = lambda y: energies(h2(y, 0), g2, orb(th))[1]
assert rel(d2(Fs, t), -W**2/(2*t+V)**3) < 1e-12
assert rel(d2(Fb, t), -24*t*t/(W**2*(V+W))) < 1e-12
assert rel(d1(Fb, t)-d1(Fs, t), -Mc/tc) < 1e-4
out("near t_c d2E2/dt2 sym", d2(Fs, t), "1/eV"); out("near t_c d2E2/dt2 broken", d2(Fb, t), "1/eV")
out("jump of dE2/dt", d1(Fb, t)-d1(Fs, t))

# fold
t = f("0.8"); cf = mp.cbrt(2*t/W); thf = mp.acos(cf); sf = mp.sin(thf)
xof = lambda a: W*mp.sin(a)/2-t*mp.tan(a)
xf, T, b = xof(thf), 3*W*sf*cf, 2*cf
Et = d1(lambda a: E2c(a, xf, t, U, V), thf)
P = [dimer(t, xof(thf+d), thf+d, U, V) for d in (da, db)]
Lg = lagr(thf+db, xof(thf+db), t, U, V); lam = P[1][0]
assert rel(P[1][1][1], Lg[2]) < 1e-10 and rel(P[1][2][1], Lg[4]) < 1e-10
sl = [slope(P[0][i][j], P[1][i][j], P[0][0], P[1][0]) for i, j in ((2, 0), (1, 1), (2, 1))]
assert abs(sl[0]-1) < 1e-3 and abs(sl[1]-1) < 1e-3 and abs(sl[2]-3) < 1e-3
sx = slope(P[0][2][1], P[1][2][1], xf-xof(thf+da), xf-xof(thf+db))
assert abs(sx-1.5) < 1e-3 and rel(lam**2, 2*b*T*(xf-xof(thf+db))) < 1e-4
assert rel(lam*P[1][1][1], -b*Et) < 1e-4 and rel(lam**3*P[1][2][1], -Et*T*b*b) < 1e-4
print("fold t = 0.8 eV: theta_f =", mp.nstr(thf, 6), "rad, x_f =", mp.nstr(xf, 6), "eV")
print("fold: b =", mp.nstr(b, 6), ", T =", mp.nstr(T, 6), "eV, E2_theta =", mp.nstr(Et, 6), "eV")
print("fold orders: k_HF, dE2/dx, k2 =", *[mp.nstr(v, 5) for v in sl])
out("fold order of k2 in (x_f-x)", sx)
out("fold lam dE2/dx", lam*P[1][1][1], "eV"); out("fold lam^3 k2", lam**3*P[1][2][1], "eV^2")

# triplet instability: U=4, V=2, t=1
lt = soft(h2(f(1), 0), gam(2, V, U), orb(0), triplet=True)
lam, gr, k = dimer(f(1), f(0), f(0), V, U)
assert abs(lt) < 1e-40 and rel(lam, 4) < 1e-30 and rel(k[1], k2sym(f(1), V, U)) < 1e-15
print("triplet point U=4, V=2, t=1 eV: lam =", mp.nstr(lam, 5), "eV")
print("triplet point: k_HF =", mp.nstr(k[0], 6), ", k2 =", mp.nstr(k[1], 6), "1/eV")

# ---------- trimer: nonzero totally symmetric z ----------
U3, V3, e3 = f(2), f(3), f(2); g3 = gam(3, U3, V3)
tof = lambda r: 2*(V3-U3)/(r*(2+r*r))
rc = mp.findroot(lambda r: e3+tof(r)*(-2/r+r+r*(1-r*r)/2), (f("0.72"), f("0.74")))
t3 = tof(rc); guess = mp.matrix([1, rc, 1])
gv, mv, uv = mp.matrix([1, 0, 1])/r2, mp.matrix([0, 1, 0]), mp.matrix([1, 0, -1])/r2
def frame(a, bb):
    s = mp.cos(a)*gv+mp.sin(a)*mv
    return (mp.cos(bb)*s+mp.sin(bb)*uv, -mp.sin(a)*gv+mp.cos(a)*mv,
            -mp.sin(bb)*s+mp.cos(bb)*uv)
def G3(a, bb, x, t):
    c, v, w = frame(a, bb); Fc = fock(h3(t, x, e3), g3, c)*c
    return mp.matrix([4*mp.cos(bb)*(v.T*Fc)[0], 4*(w.T*Fc)[0]])
def E23(a, bb, x, t):
    c, v, w = frame(a, bb); F = fock(h3(t, x, e3), g3, c); ei = (c.T*F*c)[0]
    E, Q = mp.eigsy(mp.matrix([[(p.T*F*q)[0] for q in (v, w)] for p in (v, w)]))
    o = [Q[0, i]*v+Q[1, i]*w for i in range(2)]
    return sum(eri(g3, c, o[i], c, o[j])**2/(2*ei-E[i]-E[j]) for i in range(2) for j in range(2))
def trimer(t):
    c = scf(h3(t, 0, e3), g3, guess); a = mp.atan2(c[1], r2*c[0])
    ga, gb = d1(lambda y: G3(y, 0, 0, t), a), d1(lambda y: G3(a, y, 0, t), 0)
    A = mp.matrix([[ga[0], gb[0]], [ga[1], gb[1]]])
    kp = mp.lu_solve(A, -d1(lambda y: G3(a, 0, y, t), 0))
    z = mp.lu_solve(A.T, -mp.matrix([d1(lambda y: E23(y, 0, 0, t), a),
                                     d1(lambda y: E23(a, y, 0, t), 0)]))
    kE = d2(lambda s: E23(a+kp[0]*s, kp[1]*s, s, t), 0)
    kz = d2(lambda s: (z.T*G3(a+kp[0]*s, kp[1]*s, s, t))[0], 0)
    lam = soft(h3(t, 0, e3), g3, guess)
    kd = d2(lambda y: energies(h3(t, y, e3), g3, c), 0)
    assert rel(A[1, 1], 4*lam) < 1e-20 and abs(z[1]) < 1e-25 and abs(kp[0]) < 1e-25
    assert rel(kE+kz, kd[1]) < 1e-12 and rel(kE, kd[1]) > 1e-3
    pre = (lam*kp[1])**2
    rE = pre*d2(lambda y: E23(a, y, 0, t), 0); rz = pre*z[0]*d2(lambda y: G3(a, y, 0, t)[0], 0)
    return lam, z[0], kd, kE, kz, rE, rz
print("trimer: U = 2, V = 3, e = 2 eV, t_c =", mp.nstr(t3, 7), "eV")
R0 = trimer(t3+f("0.1"))
print("t_c+0.1: lam =", mp.nstr(R0[0], 6), "eV, z_sym =", mp.nstr(R0[1], 6))
print("t_c+0.1: k_HF =", mp.nstr(R0[2][0], 6), ", k2 =", mp.nstr(R0[2][1], 6), "1/eV")
print("t_c+0.1: direct part", mp.nstr(R0[3], 6), ", z part", mp.nstr(R0[4], 6), "1/eV")
Ra, Rb = trimer(t3+da), trimer(t3+db)
assert 0 < Rb[0] < 1e-5
sh, s2 = [slope(Ra[2][i], Rb[2][i], Ra[0], Rb[0]) for i in (0, 1)]
assert abs(sh-1) < 1e-3 and abs(s2-2) < 1e-3
assert rel(Rb[0]**2*Rb[2][1], Rb[5]+Rb[6]) < 1e-4 and abs(Rb[6]/Rb[5]) > 1e-3
print("trimer orders: HF", mp.nstr(sh, 5), ", E2", mp.nstr(s2, 5))
out("trimer lam^2 k2", Rb[0]**2*Rb[2][1], "eV")
print("residue direct", mp.nstr(Rb[5], 6), "eV, z part", mp.nstr(Rb[6], 6), "eV")
print("all assertions hold")
```

Printed output:

```
dimer: U = 2 eV, V = 4 eV, W = 2 eV, t_c = 1 eV
M at t_c = 0.361111 eV
branch t[eV] lam[eV] | d2E/dx2 [1/eV]: HF, E2, MP2 total, exact
sym 1.5 1.0 | -4.0 1.26531 -2.73469 -2.43489
sym 1.2 0.4 | -10.0 8.54492 -1.45508 -3.46154
sym 1.05 0.1 | -40.0 142.435 102.435 -4.31372
sym 1.01 0.02 | -200.0 3600.95 3400.95 -4.60507
sym 0.99 -0.02 | 200.0 3621.32 3821.32 -4.76381
sym 0.95 -0.1 | 40.0 146.51 186.51 -5.11118
brk 0.99 0.0398 | -98.5025 -1809.09 -1907.6 -4.76381
brk 0.95 0.195 | -18.5128 -71.7817 -90.2946 -5.11118
exact d2E/dx2 at t_c = -4.68328 1/eV
t=1.05: gap Delta0 = 6.1 eV
t=1.05: M = 0.3534 eV
t=1.05: double-pole term = 141.36 1/eV
t=1.05: single-pole term = 1.07498 1/eV
mode: g = 1 eV/A, k0 = 50 eV/A^2, mass = 10 u, t = 1.05 eV
HF k = 10.0 eV/A^2, wavenumber = 521.47 cm^-1
MP2 k = 152.43 eV/A^2, wavenumber = 2036.0 cm^-1
exact k = 45.686 eV/A^2, wavenumber = 1114.6 cm^-1
sym above : order HF 1.0 , E2 2.0 , lam^2 k2 = 1.44444 eV
sym below : order HF 1.0 , E2 2.0 , lam^2 k2 = 1.44444 eV
broken : order HF 1.0 , E2 2.0 , lam^2 k2 = -2.88889 eV
lam=1e-4: lam^4 d4E_HF = 96.0048 eV
lam=1e-4: lam^5 d4E2 = -138.676 eV^2
t_c: dE_HF/x^(4/3) = -1.88988 eV^(-1/3)
t_c: dE2/x^(2/3) = 0.286614 eV^(1/3)
near t_c d2E2/dt2 sym = -0.0185185 1/eV
near t_c d2E2/dt2 broken = -0.999998 1/eV
jump of dE2/dt = -0.36111 
fold t = 0.8 eV: theta_f = 0.380934 rad, x_f = 0.0513908 eV
fold: b = 1.85664 , T = 2.07082 eV, E2_theta = 0.111756 eV
fold orders: k_HF, dE2/dx, k2 = 1.0 1.0 3.0
fold order of k2 in (x_f-x) = 1.5 
fold lam dE2/dx = -0.207491 eV
fold lam^3 k2 = -0.797755 eV^2
triplet point U=4, V=2, t=1 eV: lam = 4.0 eV
triplet point: k_HF = -1.0 , k2 = 0.140625 1/eV
trimer: U = 2, V = 3, e = 2 eV, t_c = 1.084216 eV
t_c+0.1: lam = 0.143086 eV, z_sym = -0.00118609
t_c+0.1: k_HF = -21.5429 , k2 = 9.64622 1/eV
t_c+0.1: direct part 9.87593 , z part -0.229708 1/eV
trimer orders: HF 1.0 , E2 2.0
trimer lam^2 k2 = 0.228455 eV
residue direct 0.232933 eV, z part -0.00447815 eV
all assertions hold
```
